# Peak Oxide Field at a Rounded Trench-Gate Corner: a numerical check

```python
"""Peak oxide field at a rounded trench-gate corner.

Result under test: for coaxial equipotential cylinders with gate radius a,
oxide thickness t and outer radius b = a + t, the largest oxide field is
    E_peak = V / (a ln(b/a)),
so E_peak / (V/t) = t / (a ln(1 + t/a)), which is 1/ln 2 for a = t.
V is the oxide voltage. The oxide is uniform and holds no charge.
SI units are used inside the program; printed fields are in MV/cm.
Device and material inputs are rough typical values.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import solve_banded
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

nm = 1e-9
MV_cm = 1e8
q, hbar, m0 = const.e, const.hbar, const.m_e
eps0, kB = const.epsilon_0, const.k

gate_radius = 50 * nm
oxide = 50 * nm
outer_radius = gate_radius + oxide
voltage = 18.0
T_room, T_use = 300.0, 448.0
eps_oxide, eps_sic, eps_si, eps_optical = 3.9, 9.7, 11.7, 2.1
barrier_eV, tunnel_mass = 2.7, 0.42
breakdown_field = 10 * MV_cm
layer_depth = 2 * nm
gate_doping = 1e26


def enhancement(radius, thickness):
    return thickness / (radius * np.log1p(thickness / radius))


def radial_fields(radius, thickness, intervals=2000):
    """Solve phi'' + phi'/r = 0; return face fields over the flat field."""
    r = np.linspace(radius, radius + thickness, intervals + 1) / thickness
    d = r[1] - r[0]
    ri = r[1:-1]
    lower = 1 - d / (2 * ri)
    upper = 1 + d / (2 * ri)
    band = np.zeros((3, intervals - 1))
    band[0, 1:] = upper[:-1]
    band[1] = -2
    band[2, :-1] = lower[1:]
    rhs = np.zeros(intervals - 1)
    rhs[-1] = -upper[-1]
    phi = np.r_[0, solve_banded((1, 1), band, rhs), 1]
    inner = (-3 * phi[0] + 4 * phi[1] - phi[2]) / (2 * d)
    outer = (3 * phi[-1] - 4 * phi[-2] + phi[-3]) / (2 * d)
    return inner, outer


# Field law: Cartesian Laplace equation and radial finite differences
x, y = sp.symbols("x y", positive=True)
log_r = sp.log(sp.sqrt(x**2 + y**2))
assert sp.simplify(sp.diff(log_r, x, 2) + sp.diff(log_r, y, 2)) == 0
ratio = enhancement(gate_radius, oxide)
inner_fd, outer_fd = radial_fields(gate_radius, oxide)
assert abs(inner_fd - ratio) < 1e-5
assert abs(outer_fd - ratio * gate_radius / outer_radius) < 1e-5
assert abs(inner_fd / outer_fd - outer_radius / gate_radius) < 1e-5
assert abs(inner_fd - 1.44) < 0.005
radii = np.array([25, 50, 100, 200]) * nm
radius_ratios = [enhancement(radius, oxide) for radius in radii]
for radius, value in zip(radii, radius_ratios):
    assert abs(radial_fields(radius, oxide)[0] - value) < 1e-4
assert np.all(np.diff(radius_ratios) < 0)
weak = radial_fields(1000 * nm, oxide)[0]
assert abs(weak - (1 + oxide / (2000 * nm))) < 5e-4


def corner_gate_field(arc_cells, wall_cells, normal_cells=100):
    """Field along half a right-angle corner, over the flat field.

    The first cell touches the symmetry line in the middle of the arc.
    Eighty arc cells span the 45 degrees from there to the flat wall.
    """
    a = gate_radius / oxide
    ds = a * np.pi / 4 / 80
    dn = 1 / normal_cells
    cells = arc_cells + wall_cells
    on_arc = (np.arange(cells) < arc_cells)[:, None]
    nodes = np.arange(1, normal_cells) * dn
    faces = (np.arange(normal_cells) + 0.5) * dn
    h_nodes = 1 + on_arc * nodes / a
    h_faces = 1 + on_arc * faces / a
    along = 2 * dn / (ds * (h_nodes[1:] + h_nodes[:-1]))
    across = ds * h_faces / dn
    diagonal = across[:, :-1] + across[:, 1:]
    diagonal[1:] += along
    diagonal[:-1] += along
    index = np.arange(diagonal.size).reshape(diagonal.shape)
    rows, cols, values = [index.ravel()], [index.ravel()], [diagonal.ravel()]
    links = [(index[1:], index[:-1], along),
             (index[:, 1:], index[:, :-1], across[:, 1:-1])]
    for first, second, weight in links:
        rows += [first.ravel(), second.ravel()]
        cols += [second.ravel(), first.ravel()]
        values += [-weight.ravel(), -weight.ravel()]
    matrix = coo_matrix((np.concatenate(values),
                         (np.concatenate(rows), np.concatenate(cols))))
    rhs = np.zeros(diagonal.shape)
    rhs[:, -1] = across[:, -1]
    phi = spsolve(matrix.tocsc(), rhs.ravel()).reshape(diagonal.shape)
    return (4 * phi[:, 0] - phi[:, 1]) / (2 * dn)


full_arc = corner_gate_field(80, 0)
assert np.max(np.abs(full_arc - ratio)) < 1e-3
corner = corner_gate_field(80, 300)
assert abs(corner[-1] - 1) < 1e-3
assert np.argmax(corner) == 0
assert 1 < corner[0] < ratio
coarse_corner = corner_gate_field(80, 300, 50)
assert abs(coarse_corner[0] - corner[0]) < 2e-3

flat_field = voltage / oxide
peak_field = voltage / (gate_radius * np.log(outer_radius / gate_radius))
outer_field = peak_field * gate_radius / outer_radius
thin_oxide = 0.9 * oxide
thin_ratio = (oxide / thin_oxide) * enhancement(gate_radius, thin_oxide)
thin_fd = radial_fields(gate_radius, thin_oxide)[0] * oxide / thin_oxide
assert abs(thin_fd - thin_ratio) < 1e-5

# Injection: WKB through the electrostatic potential of each geometry, without
# image energy, and with thermal electron supply
gauss_x, gauss_w = np.polynomial.legendre.leggauss(40)
gauss_u, gauss_w = (gauss_x + 1) / 2, gauss_w / 2
log_ba = np.log(outer_radius / gate_radius)


def wkb_exponent(face, height_eV):
    """Twice the WKB action over hbar for an array of barrier heights."""
    height = np.atleast_1d(height_eV)[:, None]
    if face == "flat":
        turn = oxide * height / voltage
    elif face == "outer":
        turn = -outer_radius * np.expm1(-height * log_ba / voltage)
    else:
        turn = gate_radius * np.expm1(height * log_ba / voltage)
    depth = turn * (1 - gauss_u**2)
    if face == "flat":
        gained = voltage * depth / oxide
    elif face == "outer":
        gained = -voltage * np.log1p(-depth / outer_radius) / log_ba
    else:
        gained = voltage * np.log1p(depth / gate_radius) / log_ba
    remaining = np.maximum(height - gained, 0) * q
    kappa = np.sqrt(2 * tunnel_mass * m0 * remaining) / hbar
    return np.sum(2 * kappa * 2 * gauss_u * turn * gauss_w, axis=1)


def injection(face, barrier, temperature, band_edge=0.0):
    """Current density in A/m2; energies are measured from the Fermi level."""
    energy = np.linspace(band_edge, barrier + 1.0, 4001)
    transmission = np.ones_like(energy)
    below = energy < barrier
    transmission[below] = np.exp(-wkb_exponent(face, barrier - energy[below]))
    supply = np.logaddexp(0, -energy * q / (kB * temperature))
    prefactor = q * m0 * kB * temperature / (2 * np.pi**2 * hbar**3)
    return prefactor * trapezoid(transmission * supply, energy * q)


phi_J = barrier_eV * q
triangle = (4 * np.sqrt(2 * tunnel_mass * m0) * phi_J**1.5
            / (3 * hbar * q * flat_field))
assert abs(wkb_exponent("flat", barrier_eV)[0] / triangle - 1) < 1e-8
slope = 1.5 * triangle / phi_J
thermal = np.pi * slope * kB * 100
cold_formula = (q**3 * flat_field**2 / (16 * np.pi**2 * hbar * tunnel_mass
                * phi_J) * np.exp(-triangle) * thermal / np.sin(thermal))
# The closed form linearizes the exponent in energy: a few percent error
cold_integral = injection("flat", barrier_eV, 100, band_edge=-1.5)
assert abs(cold_integral / cold_formula - 1) < 0.05


def image_lowering(field):
    return np.sqrt(q * field / (4 * np.pi * eps_optical * eps0))


depth = np.linspace(0.05, 10, 200001) * nm
image_energy = flat_field * depth + q / (16 * np.pi * eps_optical * eps0 * depth)
assert abs(image_energy.min() / image_lowering(flat_field) - 1) < 1e-6

surface_field = {"flat": flat_field, "outer": outer_field, "gate": peak_field}
room, hot, lowered = {}, {}, {}
for face, field in surface_field.items():
    room[face] = injection(face, barrier_eV, T_room) * 1e-4
    hot[face] = injection(face, barrier_eV, T_use) * 1e-4
    reduced = barrier_eV - image_lowering(field)
    lowered[face] = injection(face, reduced, T_use) * 1e-4
for current in (room, hot, lowered):
    assert current["outer"] < current["flat"] < current["gate"]
assert all(hot[face] > room[face] for face in hot)

# Rough scales for the voltage lost in the two electrodes, not the full drops:
# the accumulation tail reaches past the assumed depth, and the gate depletion
# edge is not sharp
layer_drop = outer_field * eps_oxide / eps_sic * layer_depth
gate_charge = eps_oxide * eps0 * peak_field
depletion = gate_charge / (q * gate_doping)
gate_drop = gate_charge**2 / (2 * q * gate_doping * eps_si * eps0)
inside = np.linspace(0, depletion, 1001)
gate_profile = q * gate_doping * (depletion - inside) / (eps_si * eps0)
assert abs(trapezoid(gate_profile, inside) / gate_drop - 1) < 1e-8
flat_limit = breakdown_field * oxide
corner_limit = breakdown_field * gate_radius * log_ba
assert abs(corner_limit * inner_fd / oxide / breakdown_field - 1) < 1e-5


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("gate radius a", gate_radius / nm, "nm", ".0f")
show("oxide thickness t", oxide / nm, "nm", ".0f")
show("outer radius b", outer_radius / nm, "nm", ".0f")
show("oxide voltage V", voltage, "V", ".1f")
show("ln(b/a)", log_ba)
show("peak/flat field, formula", ratio)
show("peak/flat field, finite differences", inner_fd)
show("outer-face/flat field, finite differences", outer_fd)
show("peak/outer-face field", inner_fd / outer_fd)
show("flat field", flat_field / MV_cm, "MV/cm", ".3f")
show("peak field at gate", peak_field / MV_cm, "MV/cm", ".3f")
show("corner field at outer face", outer_field / MV_cm, "MV/cm", ".3f")
for radius, value in zip(radii, radius_ratios):
    show(f"peak/flat for gate radius {radius / nm:.0f} nm", value)
show("finite-difference ratio for radius 1000 nm", weak)
show("quarter corner with flat walls, peak/flat", corner[0])
show("full cylinder overstates that peak by", 100 * (ratio / corner[0] - 1),
     "%", ".2f")
show("quarter corner, ratio where arc meets wall",
     (corner[79] + corner[80]) / 2, "", ".3f")
show("corner oxide 10 % thinner, peak/nominal flat", thin_ratio)
show("rough breakdown field", breakdown_field / MV_cm, "MV/cm", ".1f")
show("flat oxide reaches it at", flat_limit, "V", ".1f")
show("corner peak reaches it at", corner_limit, "V", ".1f")
show("assumed accumulation depth", layer_depth / nm, "nm", ".1f")
show("semiconductor surface field times assumed accumulation depth", layer_drop, "V", ".3f")
show("assumed gate doping", gate_doping * 1e-6, "cm^-3", ".1e")
show("gate depletion depth, sharp-edge model", depletion / nm, "nm", ".2f")
show("gate depletion drop, sharp-edge model (underestimate)", gate_drop, "V", ".3f")
show("relative permittivity, oxide", eps_oxide, "", ".1f")
show("relative permittivity, silicon carbide", eps_sic, "", ".1f")
show("relative permittivity, silicon", eps_si, "", ".1f")
show("optical relative permittivity, oxide", eps_optical, "", ".1f")
show("injection barrier", barrier_eV, "eV", ".1f")
show("tunnelling mass / electron mass", tunnel_mass, "", ".2f")
show("room temperature", T_room, "K", ".0f")
show("temperature of use", T_use, "K", ".0f")
names = {"flat": "flat oxide", "outer": "corner, from outer face",
         "gate": "corner, from gate (reversed)"}
for face, name in names.items():
    show(f"{name}: WKB exponent", wkb_exponent(face, barrier_eV)[0], "", ".1f")
    show(f"{name}: image lowering", image_lowering(surface_field[face]),
         "eV", ".2f")
    show(f"{name}: J at room temperature", room[face], "A/cm2", ".1e")
    show(f"{name}: J at use temperature", hot[face], "A/cm2", ".1e")
    show(f"{name}: J hot, whole barrier lowered (overestimate)", lowered[face], "A/cm2", ".1e")
print("done: every assertion held")
```

Output:

```
gate radius a: 50 nm
oxide thickness t: 50 nm
outer radius b: 100 nm
oxide voltage V: 18.0 V
ln(b/a): 0.6931
peak/flat field, formula: 1.4427
peak/flat field, finite differences: 1.4427
outer-face/flat field, finite differences: 0.7213
peak/outer-face field: 2.0000
flat field: 3.600 MV/cm
peak field at gate: 5.194 MV/cm
corner field at outer face: 2.597 MV/cm
peak/flat for gate radius 25 nm: 1.8205
peak/flat for gate radius 50 nm: 1.4427
peak/flat for gate radius 100 nm: 1.2332
peak/flat for gate radius 200 nm: 1.1204
finite-difference ratio for radius 1000 nm: 1.0248
quarter corner with flat walls, peak/flat: 1.4311
full cylinder overstates that peak by: 0.81 %
quarter corner, ratio where arc meets wall: 1.215
corner oxide 10 % thinner, peak/nominal flat: 1.5580
rough breakdown field: 10.0 MV/cm
flat oxide reaches it at: 50.0 V
corner peak reaches it at: 34.7 V
assumed accumulation depth: 2.0 nm
semiconductor surface field times assumed accumulation depth: 0.209 V
assumed gate doping: 1.0e+20 cm^-3
gate depletion depth, sharp-edge model: 1.12 nm
gate depletion drop, sharp-edge model (underestimate): 0.097 V
relative permittivity, oxide: 3.9
relative permittivity, silicon carbide: 9.7
relative permittivity, silicon: 11.7
optical relative permittivity, oxide: 2.1
injection barrier: 2.7 eV
tunnelling mass / electron mass: 0.42
room temperature: 300 K
temperature of use: 448 K
flat oxide: WKB exponent: 54.6
flat oxide: image lowering: 0.50 eV
flat oxide: J at room temperature: 8.8e-17 A/cm2
flat oxide: J at use temperature: 6.1e-15 A/cm2
flat oxide: J hot, whole barrier lowered (overestimate): 1.7e-09 A/cm2
corner, from outer face: WKB exponent: 72.6
corner, from outer face: image lowering: 0.42 eV
corner, from outer face: J at room temperature: 7.2e-24 A/cm2
corner, from outer face: J at use temperature: 1.9e-18 A/cm2
corner, from outer face: J hot, whole barrier lowered (overestimate): 1.0e-13 A/cm2
corner, from gate (reversed): WKB exponent: 39.4
corner, from gate (reversed): image lowering: 0.60 eV
corner, from gate (reversed): J at room temperature: 1.7e-10 A/cm2
corner, from gate (reversed): J at use temperature: 1.0e-09 A/cm2
corner, from gate (reversed): J hot, whole barrier lowered (overestimate): 1.8e-04 A/cm2
done: every assertion held
```
